# Why approximate functionals share electrons between distant fragments in a field: verification in Python

```python
"""
Result under test: two distant fragments in a field exchange a FRACTION of an
electron when the energy E(q) dips below the chord between integer charges,
and exchange only INTEGERS when E(q) is the chord (exact) or above it.
q: electrons moved from Li to H;  R: distance;  V = field * R: bias;
k = e^2/(4 pi eps0).  The pair minimises E_Li(q) + E_H(q) - k q^2/R - e V q.
Exact first step: e V = I_Li - A_H - k/R.
Internally hartree atomic units (k = 1); printed values in eV, nm, SI.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import simpson, trapezoid
from scipy.interpolate import CubicHermiteSpline
from scipy.linalg import eigh, block_diag
from pyscf import gto, dft, lib

lib.num_threads(1)
HA = const.physical_constants["Hartree energy in eV"][0]
BOHR_NM = const.physical_constants["Bohr radius"][0] * 1e9
K_EVNM = const.e / (4 * np.pi * const.epsilon_0) * 1e9
BASIS = {"Li": "def2-tzvp", "H": "aug-cc-pvdz"}
FRONTIER = {"Li": 1, "H": 0}      # index of the active spin-up orbital
NUMINT = dft.numint.NumInt()


class System:
    """One atom, or Li at z = 0 and H at z = distance (bohr)."""

    def __init__(self, symbols, distance=0.0):
        self.symbols, self.distance = symbols, distance
        atoms = [(s, (0.0, 0.0, i * distance)) for i, s in enumerate(symbols)]
        self.mol = gto.M(atom=atoms, basis=BASIS, unit="Bohr",
                         spin=len(symbols) % 2, verbose=0)
        self.S = self.mol.intor("int1e_ovlp")
        self.h = self.mol.intor("int1e_kin") + self.mol.intor("int1e_nuc")
        self.z = self.mol.intor("int1e_r")[2]
        self.n = n = self.S.shape[0]
        self.eri = self.mol.intor("int2e").reshape(n, n, n, n)
        self.eri_j = self.eri.reshape(n * n, n * n)
        self.eri_k = self.eri.transpose(0, 3, 1, 2).reshape(n * n, n * n)
        self.grids = dft.gen_grid.Grids(self.mol)
        self.grids.level = 2
        self.grids.build()
        self.slices = self.mol.aoslice_by_atom()[:, 2:4]
        w, u = np.linalg.eigh(self.S)
        self.X = u / np.sqrt(w)

    def coulomb(self, D):
        return (self.eri_j @ D.ravel()).reshape(self.n, self.n)

    def exchange(self, D):
        return (self.eri_k @ D.ravel()).reshape(self.n, self.n)

    def energy_fock(self, D, method, bias=0.0):
        h = self.h - (bias / self.distance * self.z if bias else 0.0)
        total = D[0] + D[1]
        J = self.coulomb(total)
        # the bias term is the energy of the hydrogen nucleus in the field
        E = self.mol.energy_nuc() + bias + np.sum((h + 0.5 * J) * total)
        if method == "hf":
            pot = -np.array([self.exchange(d) for d in D])
            E += 0.5 * np.sum(pot * D)
        else:
            _, exc, pot = NUMINT.nr_uks(self.mol, self.grids, "lda,vwn", D)
            pot = np.asarray(pot)
            E += float(exc)
        return E, h + J + pot

    def occupy(self, F, q):
        """Fill the orbitals atom by atom: Li active 1-q, H active q."""
        D, info = [], None
        for spin in (0, 1):
            e, C = eigh(F[spin], self.S)
            occ, SC, active = np.zeros(self.n), self.S @ C, []
            for sym, (a, b) in zip(self.symbols, self.slices):
                mine = np.where(np.sum(C[a:b] * SC[a:b], axis=0) > 0.5)[0]
                up = [1.0, 1.0 - q] if sym == "Li" else [q]
                filling = up if spin == 0 else [1.0]
                occ[mine[:len(filling)]] = filling
                active.append(mine[FRONTIER[sym]])
            D.append((C * occ) @ C.T)
            if spin == 0:
                info = (e[active], C[:, active], C)
        return np.array(D), info

    def scf(self, q, method, D=None, bias=0.0):
        if D is None:              # closed 1s shell of the bare nucleus
            c = eigh(self.h, self.S)[1][:, 0]
            D = np.array([np.outer(c, c)] * 2)
        kept, done = [], False
        for cycle in range(100):
            E, F = self.energy_fock(D, method, bias)
            if cycle > 0:          # the first density has other occupations
                err = np.array([self.X.T @ (f @ d @ self.S - self.S @ d @ f)
                                @ self.X for f, d in zip(F, D)])
                if np.abs(err).max() < 1e-5:
                    done = True
                    break
                kept = (kept + [(F, err)])[-8:]
                m = len(kept)
                B = -np.ones((m + 1, m + 1))
                B[m, m] = 0.0
                B[:m, :m] = [[np.sum(x[1] * y[1]) for y in kept] for x in kept]
                B[:m, :m] /= B[m - 1, m - 1]
                rhs = np.zeros(m + 1)
                rhs[m] = -1.0
                w = np.linalg.lstsq(B, rhs, rcond=None)[0][:m]
                F = sum(c * x[0] for c, x in zip(w, kept))
            D, _ = self.occupy(F, q)
        assert done, "self-consistency not reached"
        D, (levels, active, C) = self.occupy(F, q)
        return {"E": E, "levels": levels, "active": active, "C": C, "D": D}


# ---------- energy of each isolated atom against fractional charge ----------
theta = np.linspace(0, np.pi / 2, 13)
nodes = np.sin(theta) ** 2
atom = {s: System([s]) for s in ("Li", "H")}
runs, energy, slope = {}, {}, {}
for method in ("lda", "hf"):
    for s in ("Li", "H"):
        D, res = None, []
        for q in nodes:
            res.append(atom[s].scf(q, method, D))
            D = res[-1]["D"]
        runs[method, s] = res
        energy[method, s] = np.array([r["E"] for r in res])
        sign = -1.0 if s == "Li" else 1.0
        slope[method, s] = sign * np.array([r["levels"][0] for r in res])
        # orbital energy is the slope of the energy: integrate and compare
        area = simpson(slope[method, s] * np.sin(2 * theta), x=theta)
        change = energy[method, s][-1] - energy[method, s][0]
        assert abs(area - change) * HA < 0.03

fine = np.linspace(0, 1, 4001)


def pair_nodes(method, R):
    E = energy[method, "Li"] + energy[method, "H"] - nodes ** 2 / R
    return E - E[0]


def pair_curve(R):
    g = slope["lda", "Li"] + slope["lda", "H"] - 2 * nodes / R
    return CubicHermiteSpline(nodes, pair_nodes("lda", R), g)(fine)


def transferred(curve, V):
    return fine[np.argmin(curve - V * fine)]


R_nm = 10.0
R = R_nm / BOHR_NM
curve = pair_curve(R)
V_step = curve[-1]
on = curve[1:] / fine[1:]
end = (curve[-1] - curve[:-1]) / (1 - fine[:-1])
V_on, q_on = on.min(), fine[1:][on.argmin()]
V_end, q_end = end.max(), fine[:-1][end.argmax()]
assert V_on < V_step < V_end

# equal-area rule: the smeared ramp encloses the sharp step
bias_grid = np.linspace(-2, 14, 1601) / HA
ramp = np.array([transferred(curve, V) for V in bias_grid])
assert ramp[0] == 0 and ramp[-1] == 1
V_area = bias_grid[-1] - trapezoid(ramp, bias_grid)
assert abs(V_area - V_step) * HA < 0.02

# spin-polarised LDA: hydrogen slope first falls, then rises
h_slope = slope["lda", "H"]
assert h_slope[1:-1].min() < h_slope[0] and h_slope[-1] > h_slope[6]

# parabolic model with curvature taken from the dip at half an electron
C_atom = {}
for s in ("Li", "H"):
    E = energy["lda", s]
    C_atom[s] = 8 * (0.5 * (E[0] + E[-1]) - E[6])
    assert C_atom[s] > 0
C_sum = C_atom["Li"] + C_atom["H"]
V1, V2 = 3.0 / HA, 3.5 / HA
delta = V_step + 1 / R
q_parabola = (V1 - delta + C_sum / 2) / (C_sum - 2 / R)
assert abs(q_parabola - transferred(curve, V1)) < 0.1

# Hartree-Fock lies above the chord: integers only
hf = pair_nodes("hf", R)
hf_excess = hf - nodes * hf[-1]
assert hf_excess[1:-1].min() > 0

# ---------- full two-atom LDA calculations in the field ----------
def start_density(q):
    i = np.argmin(abs(nodes - q))
    return np.array([block_diag(runs["lda", "Li"][i]["D"][s],
                                runs["lda", "H"][i]["D"][s]) for s in (0, 1)])


alpha, alpha_fragment, q_pair, q_frag = {}, {}, {}, {}
for dist_nm in (10.0, 5.0):
    dist = dist_nm / BOHR_NM
    pair = System(["Li", "H"], dist)
    cur = pair_curve(dist)
    for V in (V1, V2):
        guess = transferred(cur, V)
        assert 0.06 < guess < 0.94
        qs = np.array([guess - 0.05, guess + 0.05])
        sols = [pair.scf(q, "lda", start_density(q), V) for q in qs]
        g = [r["levels"][1] - r["levels"][0] for r in sols]
        assert g[0] < 0 < g[1]     # a true interior minimum
        q_pair[dist_nm, V] = qs[0] - g[0] * (qs[1] - qs[0]) / (g[1] - g[0])
        q_frag[dist_nm, V] = guess
        assert abs(q_pair[dist_nm, V] - guess) < 0.01
        if dist_nm == R_nm and V == V1:
            pair10, sample, x = pair, sols[0], qs[0]
    unit = const.e * (dist_nm * 1e-9) ** 2 / ((V2 - V1) * HA)
    alpha[dist_nm] = unit * (q_pair[dist_nm, V2] - q_pair[dist_nm, V1])
    alpha_fragment[dist_nm] = unit * (q_frag[dist_nm, V2]
                                      - q_frag[dist_nm, V1])
    assert abs(alpha[dist_nm] / alpha_fragment[dist_nm] - 1) < 0.05
assert abs(alpha[10.0] / alpha[5.0] - 4) < 0.5

E_neutral = pair10.scf(0.0, "lda", start_density(0.0), V1)["E"]
E_ionic = pair10.scf(1.0, "lda", start_density(1.0), V1)["E"]
assert sample["E"] < min(E_neutral, E_ionic)

# one delocalised orbital against fractional occupations, same density
a, b = sample["active"].T
if a @ pair10.S @ b < 0:
    b = -b
chi = np.sqrt(1 - x) * a + np.sqrt(x) * b
D_det = sample["D"].copy()
D_det[0] += np.outer(chi, chi) - (1 - x) * np.outer(a, a) - x * np.outer(b, b)
gap = {m: pair10.energy_fock(D_det, m, V1)[0]
       - pair10.energy_fock(sample["D"], m, V1)[0] for m in ("lda", "hf")}
assert abs(gap["lda"]) * HA < 1e-4
assert abs(gap["hf"] * R / (-x * (1 - x)) - 1) < 0.02

# ---------- exact diagonalisation of the two valence electrons ----------
li_mo = runs["hf", "Li"][-1]["C"]          # orbitals of the bare Li+ core
h_mo = runs["hf", "H"][0]["C"]
core = li_mo[:, 0]


def valence(system, C, core_orbital):
    Dc = np.outer(core_orbital, core_orbital)
    h = system.h + 2 * system.coulomb(Dc) - system.exchange(Dc)
    t, m = C.T @ h @ C, C.shape[1]
    v = np.einsum("pqrs,pi,qk,rj,sl->ijkl", system.eri, C, C, C, C,
                  optimize=True).reshape(m * m, m * m)
    one = np.eye(m)
    return t, np.kron(t, one) + np.kron(one, t) + v


def lowest(H):
    w, u = eigh(H, subset_by_index=[0, 0])
    return w[0], u[:, 0]


t_li, H_li = valence(atom["Li"], li_mo[:, 1:], core)
t_h, H_h = valence(atom["H"], h_mo, np.zeros(atom["H"].n))
I_li, I_h = -np.linalg.eigvalsh(t_li)[0], -np.linalg.eigvalsh(t_h)[0]
A_li, A_h = -I_li - lowest(H_li)[0], -I_h - lowest(H_h)[0]
step_up = I_li - A_h - 1 / R
step_down = -(I_h - A_li - 1 / R)

C_pair = block_diag(li_mo[:, 1:], h_mo)
m = C_pair.shape[1]
core_pair = np.concatenate([core, np.zeros(atom["H"].n)])
_, H0 = valence(pair10, C_pair, core_pair)
z = C_pair.T @ pair10.z @ C_pair
Z = np.kron(z, np.eye(m)) + np.kron(np.eye(m), z)
on_h = (np.arange(m) >= li_mo.shape[1] - 1).astype(float)
number_h = (on_h[:, None] + on_h[None, :]).ravel()


def exact(V):
    """Ground energy and electrons moved from Li to H at bias V."""
    E, u = lowest(H0 - V / R * Z)
    return E + V, float(number_h @ u ** 2) - 1.0


def find_step(lo, hi, level):
    for _ in range(15):
        mid = 0.5 * (lo + hi)
        if exact(mid)[1] < level:
            lo = mid
        else:
            hi = mid
    return 0.5 * (lo + hi)


found_up = find_step(0.0, 10 / HA, 0.5)
found_down = find_step(-20 / HA, 0.0, -0.5)
# formula omits polarisation of the atoms, larger at the stronger field
assert abs(found_up - step_up) * HA < 0.03
assert abs(found_down - step_down) * HA < 0.15
table = [-16.0, -6.0, 0.0, 1.0, 3.0, 3.5, 5.0, 7.0]
stairs = [exact(V / HA)[1] for V in table]
assert np.allclose(stairs, np.round(stairs), atol=1e-4)
assert [round(s) for s in stairs] == [-1, 0, 0, 0, 0, 0, 1, 1]

# energy at fixed mean charge from the Legendre transform: a straight line
E_zero = exact(0.0)[0]
window = step_up + np.linspace(-0.5, 0.5, 11) / HA
ground = np.array([exact(V)[0] for V in window]) - E_zero
mean_q = np.array([0.25, 0.5, 0.75])
line = np.array([np.max(ground + window * q) for q in mean_q])
assert np.max(abs(line - mean_q * step_up)) * HA < 0.03

# ---------- printed results ----------
print(f"distance R = {R_nm:.1f} nm; k/R = {K_EVNM / R_nm:.4f} eV")
print("LDA atoms, slope dE/dq in eV at q = 0, 0.5, 1:")
for s in ("Li", "H"):
    g = slope["lda", s][[0, 6, 12]] * HA
    print(f"  {s}: {g[0]:.3f}, {g[1]:.3f}, {g[2]:.3f}")
i_min = h_slope.argmin()
print(f"  lowest sampled H slope {h_slope[i_min] * HA:.3f} eV "
      f"at q = {nodes[i_min]:.3f}")
I_lda = (energy["lda", "Li"][-1] - energy["lda", "Li"][0]) * HA
A_lda = (energy["lda", "H"][0] - energy["lda", "H"][-1]) * HA
print(f"LDA I(Li) = {I_lda:.3f} eV, A(H) = {A_lda:.3f} eV")
print(f"effective curvature C: Li {C_atom['Li'] * HA:.3f} eV, "
      f"H {C_atom['H'] * HA:.3f} eV")
print(f"LDA pair energy minus chord at q=0.5: "
      f"{(curve[2000] - V_step / 2) * HA:.3f} eV")
print(f"HF pair energy minus chord at q=0.5: {hf_excess[6] * HA:.3f} eV")
print(f"LDA ramp starts at {V_on * HA:.3f} V, jump to q = {q_on:.3f}")
print(f"LDA ramp ends at {V_end * HA:.3f} V, jump from q = {q_end:.3f}")
print(f"step from LDA integer energies: {V_step * HA:.3f} V")
print(f"step from equal-area rule: {V_area * HA:.3f} V")
print(f"parabolic model at 3.0 V: q = {q_parabola:.3f}")
for (d, V), q in q_pair.items():
    print(f"R={d:.0f} nm, V={V * HA:.1f} V: q two-atom LDA {q:.4f}, "
          f"fragments {q_frag[d, V]:.4f}")
print(f"field at 3.0 V and 10 nm: {3.0 / R_nm:.2f} V/nm")
print(f"two-atom LDA at 3.0 V, q={x:.3f}: energy minus neutral "
      f"{(sample['E'] - E_neutral) * HA:.3f} eV")
print(f"  ionic minus neutral {(E_ionic - E_neutral) * HA:.3f} eV")
for d in (5.0, 10.0):
    print(f"spurious polarizability at {d:.0f} nm: {alpha[d]:.3e} C m^2/V")
print(f"  ratio 10 nm to 5 nm: {alpha[10.0] / alpha[5.0]:.3f}")
print(f"determinant minus fractional occupation, LDA: "
      f"{gap['lda'] * HA:.1e} eV")
print(f"  same, HF: {gap['hf'] * HA:.5f} eV; "
      f"-q(1-q)k/R = {-x * (1 - x) / R * HA:.5f} eV")
print(f"valence CI: I(Li) {I_li * HA:.3f}, A(H) {A_h * HA:.3f}, "
      f"I(H) {I_h * HA:.3f}, A(Li) {A_li * HA:.3f} eV")
print(f"CI upper step: found {found_up * HA:.3f} V, "
      f"formula {step_up * HA:.3f} V")
print(f"CI lower step: found {found_down * HA:.3f} V, "
      f"formula {step_down * HA:.3f} V")
print("bias in V: electrons moved, LDA (V >= 0 only) and CI")
for V, s in zip(table, stairs):
    text = f"{transferred(curve, V / HA):.3f}" if V >= 0 else "  -  "
    print(f"  {V:6.1f}: {text}  {s + 0.0:.3f}")
print("CI energy at mean q = 0.25, 0.50, 0.75 in eV, then chord:")
print("  " + ", ".join(f"{v * HA:.3f}" for v in line) + "; "
      + ", ".join(f"{v * step_up * HA:.3f}" for v in mean_q))
print("success")
```

Printed output:

```
distance R = 10.0 nm; k/R = 0.1440 eV
LDA atoms, slope dE/dq in eV at q = 0, 0.5, 1:
  Li: 3.162, 5.584, 6.509
  H: -2.702, -0.823, 1.726
  lowest sampled H slope -3.476 eV at q = 0.017
LDA I(Li) = 5.471 eV, A(H) = 0.899 eV
effective curvature C: Li 4.396 eV, H 5.634 eV
LDA pair energy minus chord at q=0.5: -1.218 eV
HF pair energy minus chord at q=0.5: 0.090 eV
LDA ramp starts at -0.179 V, jump to q = 0.036
LDA ramp ends at 8.325 V, jump from q = 0.939
step from LDA integer energies: 4.428 V
step from equal-area rule: 4.428 V
parabolic model at 3.0 V: q = 0.353
R=10 nm, V=3.0 V: q two-atom LDA 0.3467, fragments 0.3465
R=10 nm, V=3.5 V: q two-atom LDA 0.3936, fragments 0.3932
R=5 nm, V=3.0 V: q two-atom LDA 0.3562, fragments 0.3563
R=5 nm, V=3.5 V: q two-atom LDA 0.4044, fragments 0.4042
field at 3.0 V and 10 nm: 0.30 V/nm
two-atom LDA at 3.0 V, q=0.297: energy minus neutral -0.615 eV
  ionic minus neutral 1.429 eV
spurious polarizability at 5 nm: 3.864e-37 C m^2/V
spurious polarizability at 10 nm: 1.502e-36 C m^2/V
  ratio 10 nm to 5 nm: 3.888
determinant minus fractional occupation, LDA: 0.0e+00 eV
  same, HF: -0.03005 eV; -q(1-q)k/R = -0.03004 eV
valence CI: I(Li) 5.341, A(H) 0.672, I(H) 13.588, A(Li) 0.398 eV
CI upper step: found 4.526 V, formula 4.525 V
CI lower step: found -13.050 V, formula -13.045 V
bias in V: electrons moved, LDA (V >= 0 only) and CI
   -16.0:   -    -1.000
    -6.0:   -    -0.000
     0.0: 0.061  -0.000
     1.0: 0.161  0.000
     3.0: 0.347  0.000
     3.5: 0.393  0.000
     5.0: 0.537  1.000
     7.0: 0.749  1.000
CI energy at mean q = 0.25, 0.50, 0.75 in eV, then chord:
  1.130, 2.261, 3.392; 1.131, 2.262, 3.394
success
```
